# Estimating the Brillouin-Zone Mesh That Resolves a Wannier Exciton

## Definitions and conventions

Consider an exciton of zero total momentum built from one conduction and one valence band. Both bands are isotropic and parabolic near $\mathbf k=0$, with reduced mass $\mu$ in units of the electron mass. The electron and hole attract each other through a constant relative permittivity $\varepsilon$, and exchange is neglected. In this effective-mass limit the Bethe-Salpeter equation becomes a hydrogen problem for the relative motion, with radius and binding energy

$$a_B=\frac{\varepsilon}{\mu}\,a_0,\qquad E_b=\frac{\mu}{\varepsilon^2}\,\mathrm{Ry},$$

where $a_0$ is the Bohr radius of hydrogen and Ry the Rydberg energy.

The crystal is face-centred cubic (fcc) with lattice constant $a$. Its primitive cell has volume $\Omega=a^3/4$, and its Brillouin zone has volume $\Omega_{BZ}=(2\pi)^3/\Omega$. A uniform mesh of $N$ points, counted before any symmetry reduction and containing $\mathbf k=0$, has mean spacing $\Delta k$ defined by $\Delta k^3=\Omega_{BZ}/N$. The quality of the mesh is measured by

$$x=\Delta k\,a_B .$$

## Back-of-envelope estimate

The envelope in $\mathbf k$ space has a width of about $1/a_B$, so a useful mesh needs $x$ below one. Solving the definition of $\Delta k$ for $N$ gives

$$N=\frac{(2\pi)^3}{\Omega}\,\frac{a_B^3}{x^3}=32\pi^3\left(\frac{a_B}{a\,x}\right)^3 .$$

The second form uses $\Omega=a^3/4$. Take $x=1/2$ for now; the derivation below shows what this choice buys.

For GaAs, rough rounded parameters are $a=5.7$ Å, $\varepsilon=13$ and $\mu=0.06$. They give $a_B=(13/0.06)\,a_0=114.7$ Å and

$$N=32\pi^3\left(\frac{114.7}{5.7\times0.5}\right)^3\approx 6.5\times10^7 .$$

For LiF, rough parameters are $a=4.0$ Å, $\varepsilon=2$ and $\mu=0.7$. They give $a_B=1.51$ Å and

$$N=32\pi^3\left(\frac{1.51}{4.0\times0.5}\right)^3\approx 430 .$$

So with these inputs LiF needs hundreds of points and GaAs tens of millions or more. Even $x=1$ takes 8.1 million points, and one million points give $x=2.0$, a spacing twice the inverse exciton radius. The contrast between the materials comes from the cube of $a_B/a$.

The estimate leaves open how far below $1/a_B$ the spacing must lie, and what error remains.

## The envelope and its sampling

From here on, lengths are in units of $a_B$ and energies in exciton hartrees, so that the binding energy is $1/2$. The exciton equation is

$$\frac{k^2}{2}A(\mathbf k)-\int\!\frac{d^3k'}{(2\pi)^3}\,\frac{4\pi}{|\mathbf k-\mathbf k'|^2}\,A(\mathbf k')=E\,A(\mathbf k).$$

Here $\mathbf k$ runs over all space instead of the zone. This is justified when the zone boundary lies far beyond $1/a_B$.

The ground state is $\psi(r)=e^{-r}/\sqrt\pi$. Integrating its Fourier transform over angles first gives

$$\int d^3r\,e^{-r}e^{-i\mathbf k\cdot\mathbf r}=\frac{4\pi}{k}\int_0^\infty r\sin(kr)\,e^{-r}dr=\frac{4\pi}{k}\,\mathrm{Im}\frac{1}{(1-ik)^2}=\frac{8\pi}{(1+k^2)^2}.$$

The last step uses $1/(1-ik)^2=(1+ik)^2/(1+k^2)^2$, whose imaginary part is $2k/(1+k^2)^2$. With the prefactor $(2\pi)^{-3/2}\pi^{-1/2}$ the normalized density is

$$|A(\mathbf k)|^2=\frac{8}{\pi^2}\,\frac{1}{(1+k^2)^4},\qquad \int d^3k\,|A|^2=1 .$$

A mesh in $\mathbf k$ is the reciprocal lattice of a lattice of large vectors $\mathbf R$, whose cell has volume

$$V=\frac{(2\pi)^3}{\Delta k^3}=\left(\frac{2\pi}{x}\right)^3 .$$

Sampling therefore makes the relative motion periodic, and the electron sees copies of the hole at all $\mathbf R$. Poisson summation turns the mesh normalization into

$$\Delta k^3\sum_{\mathbf k}|A(\mathbf k)|^2=\sum_{\mathbf R}\int d^3k\,|A|^2e^{i\mathbf k\cdot\mathbf R}=1+\sum_{\mathbf R\neq0}S(R),$$

where $S(R)=\int d^3r\,\psi(\mathbf r)\psi(\mathbf r+\mathbf R)$, because $A(\mathbf k)e^{i\mathbf k\cdot\mathbf R}$ is the transform of the shifted function.

To evaluate $S$, let $r_1,r_2$ be the distances from the two centres and set $u=(r_1+r_2)/R$, $v=(r_1-r_2)/R$. The volume element is $(R^3/8)(u^2-v^2)\,du\,dv\,d\varphi$, and the integrand is $e^{-Ru}/\pi$. The integrals over $\varphi$ and over $v$ from $-1$ to $1$ leave

$$S=\frac{R^3}{4}\int_1^\infty\!du\,e^{-Ru}\left(2u^2-\frac23\right)
=\frac{R^3}{2}e^{-R}\left[\frac1R+\frac2{R^2}+\frac2{R^3}-\frac1{3R}\right],$$

that is,

$$S(R)=e^{-R}\left(1+R+\frac{R^2}{3}\right).$$

On a simple cubic mesh the nearest image lies at $R=2\pi/x$, so for small $x$ this error falls exponentially with $1/x$. Direct summation gives a normalization error of 0.30 at $x=1$ and 0.0014 at $x=1/2$. A spacing of half of $1/a_B$ therefore already makes the overlap with the images small.

## The energy on the mesh

The energy converges differently, because the attraction is singular at $\mathbf q=\mathbf k-\mathbf k'=0$. On the mesh the integral becomes a sum,

$$\int\frac{d^3k'}{(2\pi)^3}\;\to\;\frac1V\sum_{\mathbf k'},$$

and the infinite $\mathbf q=0$ term must be given a finite value. First omit it. In real space the attraction is then $-\Phi(\mathbf r)$ with

$$\Phi(\mathbf r)=\frac1V\sum_{\mathbf q\neq0}\frac{4\pi}{q^2}e^{i\mathbf q\cdot\mathbf r}.$$

Applying the Laplacian multiplies each term by $-q^2$. The full sum $\frac1V\sum_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ is a delta function at every $\mathbf R$, and the missing $\mathbf q=0$ term is $1/V$. Hence

$$\nabla^2\Phi=-4\pi\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)+\frac{4\pi}{V}.$$

Near the origin $\Phi$ is $1/r$ plus a smooth function with Laplacian $4\pi/V$. For a cubic lattice the smooth part has no linear term, and its quadratic term is proportional to $r^2$. Since $\nabla^2r^2=6$,

$$-\Phi(\mathbf r)=-\frac1r+\xi-\frac{2\pi}{3V}r^2+\dots$$

The omitted terms start at fourth order. They are harmonic and non-spherical, so they average to zero over a spherical density confined within the nearest image distance. The 1s density beyond that distance is exponentially small when the images are far away.

### The constant

To find $\xi$, average $1/r-\Phi$ over a narrow normalized Gaussian with Fourier transform $e^{-sq^2}$, for which $\langle r^2\rangle=6s$. By the expansion above the result is $\xi-4\pi s/V$. In $\mathbf q$ space it is the integral of the damped Coulomb singularity minus its mesh sum. The integral is

$$\int\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}e^{-sq^2}=\frac2\pi\int_0^\infty e^{-sq^2}dq=\frac1{\sqrt{\pi s}},$$

so that

$$\xi=\frac1{\sqrt{\pi s}}+\frac{4\pi s}{V}-\frac1V\sum_{\mathbf q\neq0}\frac{4\pi}{q^2}e^{-sq^2},$$

up to terms exponentially small when the Gaussian is much narrower than the cell. Thus $\xi$ is the quadrature error of the singularity. It is an inverse length fixed by the shape and size of the cell, so it scales as $V^{-1/3}$, which is linear in $\Delta k$.

### The remaining shift

When the images are far away, the $r^2$ term is a weak perturbation of the 1s state. Its mean value needs

$$\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=4\cdot\frac{24}{32}=3 .$$

To first order, therefore,

$$E_{\rm mesh}\approx-\frac12+\xi-\frac{2\pi}{V}.$$

The positive $\xi$ weakens the binding by the fraction $\xi/(1/2)=2\xi$. Evaluating the sum for an fcc lattice of vectors $\mathbf R$, which is what a uniform mesh along the primitive reciprocal vectors of an fcc crystal produces, gives

$$2\xi=0.919\,x .$$

At $x=1/2$ almost half of the binding energy is missing. The remedy is to assign the $\mathbf q=0$ attraction the value $-\xi$ instead of zero. This adds the same number to every diagonal element, so it shifts all levels equally and leaves the envelopes unchanged.

After this correction the last term remains. With $V=(2\pi/x)^3$ it equals $-x^3/(4\pi^2)$. Relative to the binding energy $1/2$, the mesh overbinds by

$$\eta=\frac{x^3}{2\pi^2}=\frac{4\pi a_B^3}{N\Omega},$$

where the second form restores units and inserts $x^3=(2\pi)^3a_B^3/(N\Omega)$. To this order the corrected error depends on the number of points but not on which cubic mesh is used. At $x=1/2$ it is 0.63% of the binding energy.

### A partial correction

Another choice for the $\mathbf q=0$ term is the integral of the attraction over a sphere with the volume of one mesh cell. The sphere has radius $q_s=(3/4\pi)^{1/3}\Delta k$, and

$$\int_{q<q_s}\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}=\frac{16\pi^2q_s}{8\pi^3}=\frac{2q_s}{\pi}.$$

Its contribution to the binding fraction is $4q_s/\pi=0.790\,x$, which leaves a linear loss of $0.13\,x$. At $x=1/2$ that is 6.5% of the binding energy, ten times the cubic error. The sphere treats the central cell, whereas $\xi$ also contains the errors made by using $4\pi/q^2$ at the centres of all other cells.

## Comparison with diagonalization

The first-order law can be compared with the lowest eigenvalue of the mesh equation. The equation was solved iteratively for $k\le10$, with the Coulomb sum done as a convolution by fast Fourier transform. The reference must have the same cutoff. For an s state, integration over the angle between $\mathbf k$ and $\mathbf k'$ gives

$$\int_{-1}^{1}\frac{dt}{k^2+k'^2-2kk't}=\frac{1}{kk'}\ln\left|\frac{k+k'}{k-k'}\right| .$$

The remaining prefactor is $4\pi\cdot2\pi/(2\pi)^3=1/\pi$. With $w(k)=kA(k)$ the continuum equation becomes

$$\frac{k^2}{2}w(k)-\frac1\pi\int_0^{10}\!dk'\,\ln\left|\frac{k+k'}{k-k'}\right|w(k')=E\,w(k).$$

On a fine radial grid its lowest level is $-0.4985$, so the cutoff itself costs 0.3% of the binding energy. Subtracting this level from the mesh level isolates the sampling error. The fractions below refer to the binding energy $1/2$.

| Mesh | $x$ | Loss, $\mathbf q=0$ omitted | Overbinding, corrected | $x^3/2\pi^2$ |
|---|---|---|---|---|
| cubic | 1.0 | 0.758 | 0.1452 | 0.0507 |
| cubic | 0.5 | 0.445 | 0.0068 | 0.0063 |
| fcc | 0.5 | 0.453 | 0.0066 | 0.0063 |
| cubic | 0.4 | 0.358 | 0.0033 | 0.0032 |

Here "cubic" and "fcc" name the lattice of the vectors $\mathbf R$. At $x\le1/2$ the law accounts for most of the corrected error on both lattices. At $x=1$ the actual error is almost three times the law. That entry still depends slightly on the cutoff: it becomes 0.144 for $k\le20$. The normalization error of 0.30 shows that neighbouring images overlap strongly there, so treating the exciton as an isolated 1s state with a small perturbation is no longer justified.

The choice $x=1/2$ thus gives the 1s binding energy of this model to about 0.7%, provided the whole of $\xi$ is included. If the $\mathbf q=0$ term is omitted, a 1% error requires $0.919\,x=0.01$, or $x=0.011$. For GaAs that would take $6.3\times10^{12}$ points.

The choice is also specific to the 1s state. The 2s function is proportional to $(1-r/2)e^{-r/2}$, so

$$\langle r^2\rangle_{2s}=\frac{\int_0^\infty r^4(1-r+r^2/4)e^{-r}dr}{\int_0^\infty r^2(1-r+r^2/4)e^{-r}dr}=\frac{24-120+180}{2-6+6}=42 .$$

Its binding energy is $1/8$. The first-order fractional error is therefore larger than for 1s by $(42/3)\times4=56$, which formally gives about 0.35 at $x=1/2$. That number is not a reliable value of the error: the root-mean-square radius $\sqrt{42}\approx6.5$ is about half the nearest image distance $4\pi\approx12.6$ on the simple cubic mesh, so the images overlap and the first-order treatment fails. It only shows that a finer mesh is needed for that state.

## What the numbers mean for the two crystals

**GaAs.** The required spacing is $0.5/114.7=0.0044$ Å$^{-1}$. The smallest $n\times n\times n$ mesh with at least $N=6.46\times10^7$ points has $n=402$, or about 400 given the rough inputs. Its steps along the primitive reciprocal vectors, of length $2\pi\sqrt3/(na)$, exceed the mean spacing $2\pi\,4^{1/3}/(na)$ by the factor $\sqrt3/4^{1/3}=1.09$. A dense complex matrix for one band pair, at 16 bytes per element, would occupy $16N^2\approx6.7\times10^{16}$ bytes.

The model binding energy is 4.8 meV, well below the optical phonon energy of roughly 40 meV. The lattice can then follow the slow relative motion, which is the reason for the static $\varepsilon=13$. A calculation with electronic screening alone, $\varepsilon\approx11$, has a smaller exciton and needs $3.9\times10^7$ points, since $N\propto(\varepsilon/\mu)^3$. The mass is uncertain as well. The valence band of GaAs is degenerate at $\mathbf k=0$, which the one-band model ignores. The spherical average $1/\mu=1/m_e+\gamma_1$, with $m_e=0.067$ and Luttinger parameter $\gamma_1\approx7$, gives $\mu\approx0.046$ and raises $N$ to about $1.4\times10^8$. The non-parabolicity of the conduction band changes the binding energy by about 1%, so the 0.7% quoted above is the sampling error within the model, not the accuracy for the crystal.

Most of these points carry almost no amplitude. The envelope weight within radius $k$ is

$$W(k)=\frac{32}{\pi}\int_0^k\frac{p^2\,dp}{(1+p^2)^4},$$

and numerical integration with root finding gives $W=0.99$ at $k=2.69/a_B$. At $x=1/2$ the sphere of this radius contains about

$$\frac{4\pi}{3}\left(\frac{2.69}{0.5}\right)^3\approx650$$

mesh points in any material whose Brillouin zone contains the sphere. In GaAs this is a fraction $1.0\times10^{-5}$ of the zone. The enormous $N$ is the price of covering the whole zone at the spacing needed near the band edge, and a fine mesh restricted to a patch around $\mathbf k=0$ avoids it. The patch must be larger than this sphere if the energy is to converge as well, because the tail contributes more to the energy than to the weight: even the cutoff at $10/a_B$ cost 0.3%, and a cutoff at $2.69/a_B$ costs about 8% of the binding energy.

**LiF.** The smallest sufficient $n\times n\times n$ mesh is $8\times8\times8$, with 512 points. The dense matrix for $N\approx430$ takes 2.9 MB. The model binding energy of 2.4 eV is far above any phonon energy, so electronic screening is appropriate.

A patch brings no saving here. A sphere with the volume of the zone has radius $2.34/a_B$, smaller than the 99% sphere, and 1.8% of the model envelope lies beyond it. Cutting the model at this radius lowers its binding energy by 11%, from 2.4 to 2.1 eV. The exciton radius is also well below the lattice constant. Parabolic bands and constant screening are then poor approximations, and the figure is an order of magnitude. It is sensitive to the mass: $\mu=1.0$ gives about 150 points and $\mu=0.5$ about 1200. The estimate of a few hundred points lies inside that range.
